# Junction depth of a fixed surface dose with a half-Gaussian profile: a program that tests the result

```python
"""Junction depth of a half-Gaussian dopant profile.

Result under test: a dose Q placed at the surface of a thick crystal, with
constant diffusivity D, time t and no loss, gives
    C(x) = Q/sqrt(pi*D*t) * exp(-x^2/(4*D*t)),   x >= 0,
and meets a uniform opposite background CB at
    xj = 2*sqrt(D*t*L),   L = ln(Q/(CB*sqrt(pi*D*t))).
Units: Q in cm^-2, Dt in cm^2, C and CB in cm^-3, x in cm unless named _nm.
Rough silicon and boron values are used only to size neglected effects.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import erf, erfc

NM = 1e-7  # one nanometre in cm
dose, Dt, background = 1e14, 1e-10, 1e15


def profile(x, Q=dose, area=Dt):
    return Q / np.sqrt(np.pi * area) * np.exp(-x**2 / (4 * area))


def depth_formula(Q=dose, area=Dt, CB=background):
    return 2 * np.sqrt(area * np.log(Q / (CB * np.sqrt(np.pi * area))))


def depth_root(Q=dose, area=Dt, CB=background):
    return brentq(lambda x: np.log(profile(x, Q, area) / CB),
                  0, 20 * np.sqrt(area), xtol=1e-16, rtol=1e-13)


# Symbolic test of the diffusion equation, the closed surface and the dose.
xs, ts, Ds, Qs = sp.symbols("x t D Q", positive=True)
Cs = Qs / sp.sqrt(sp.pi * Ds * ts) * sp.exp(-xs**2 / (4 * Ds * ts))
assert sp.simplify(sp.diff(Cs, ts) - Ds * sp.diff(Cs, xs, 2)) == 0
assert sp.diff(Cs, xs).subs(xs, 0) == 0
assert sp.simplify(sp.integrate(Cs, (xs, 0, sp.oo)) - Qs) == 0

xj = depth_formula()
surface = profile(0.0)
L = np.log(surface / background)
assert abs(depth_root() / xj - 1) < 1e-10

# Finite-volume diffusion; concentrations are in units of the background.
cell_nm, cells = 2.5, 600
centres_nm = (np.arange(cells) + 0.5) * cell_nm
Dt_nm2 = Dt / NM**2


def constant_D(c):
    return np.ones_like(c)


def drive_in(start, relative_D, loss_per_nm=0.0):
    def rate(_, c):
        face = (c[1:] + c[:-1]) / 2
        inner = -relative_D(face) * np.diff(c) / cell_nm
        flux = np.concatenate(([-loss_per_nm * c[0]], inner, [0.0]))
        return -np.diff(flux) / cell_nm
    run = solve_ivp(rate, (0, Dt_nm2), start, method="LSODA",
                    lband=1, uband=1, rtol=1e-7, atol=1e-6)
    assert run.success
    return run.y[:, -1]


def crossing_nm(c):
    i = np.flatnonzero(c < 1)[0]
    a, b = np.log(c[i - 1]), np.log(c[i])
    return centres_nm[i - 1] + cell_nm * a / (a - b)


thin = np.zeros(cells)
thin[0] = dose / (cell_nm * NM * background)
c_thin = drive_in(thin, constant_D)
xj_numeric_nm = crossing_nm(c_thin)
# Tolerance covers the discretization error of the far tail.
assert abs(xj_numeric_nm * NM / xj - 1) < 1e-3
assert abs(c_thin[0] * background / surface - 1) < 1e-3
assert abs(c_thin.sum() / thin.sum() - 1) < 1e-6

# Slope, dose beyond the junction and sensitivities.
slope = -background * xj / (2 * Dt)
step = 1e-4 * xj
slope_fd = (profile(xj + step) - profile(xj - step)) / (2 * step)
assert abs(slope_fd / slope - 1) < 1e-5
beyond = erfc(xj / (2 * np.sqrt(Dt)))
beyond_quad = quad(lambda u: profile(u * xj) * xj / dose, 1, 4,
                   epsabs=1e-14, epsrel=1e-10)[0]
assert abs(beyond_quad / beyond - 1) < 1e-7
sens_Q, sens_CB, sens_Dt = 1 / (2 * L), -1 / (2 * L), 0.5 - 1 / (4 * L)
e = 1e-3


def log_slope(high, low):
    return np.log(high / low) / np.log((1 + e) / (1 - e))


assert abs(log_slope(depth_root(Q=dose * (1 + e)),
                     depth_root(Q=dose * (1 - e))) - sens_Q) < 1e-6
assert abs(log_slope(depth_root(CB=background * (1 + e)),
                     depth_root(CB=background * (1 - e))) - sens_CB) < 1e-6
assert abs(log_slope(depth_root(area=Dt * (1 + e)),
                     depth_root(area=Dt * (1 - e))) - sens_Dt) < 1e-6
xj_wrong = depth_root(Q=dose / 2)  # full-line prefactor keeps half the dose

# Finite source layer: exact profile of a uniform layer at a closed surface.
layer_nm = 50.0
layer = layer_nm * NM
width = 2 * np.sqrt(Dt)


def layer_profile(x):
    # erfc differences avoid cancellation in the far tail
    return dose / (2 * layer) * (erfc((x - layer) / width)
                                 - erfc((x + layer) / width))


xj_layer = brentq(lambda x: np.log(layer_profile(x) / background),
                  layer, 2 * xj)
thick = np.where(centres_nm < layer_nm, dose / (layer * background), 0.0)
xj_layer_numeric_nm = crossing_nm(drive_in(thick, constant_D))
assert abs(xj_layer_numeric_nm * NM / xj_layer - 1) < 1e-3

# Diffusion through positively charged defects, with the built-in field.
T_furnace, ni_furnace, D_rough, Ea = 1373.0, 1e19, 1.5e-13, 3.5


def extrinsic_D(c):
    ni = ni_furnace / background
    net = c - 1
    holes = net / 2 + np.sqrt(net**2 / 4 + ni**2)
    field = 1 + c / np.sqrt(net**2 + 4 * ni**2)
    return holes / ni * field


c_ext = drive_in(thick, extrinsic_D)
xj_ext_nm = crossing_nm(c_ext)
assert abs(c_ext.sum() / thick.sum() - 1) < 1e-6
assert c_ext[-1] < 1e-3  # the far boundary plays no part
assert xj_ext_nm > xj_layer_numeric_nm
D_ratio_surface = extrinsic_D(np.array([surface / background]))[0]

# Loss through the surface: outward flux = k*C, with k/D given per cm.
# The first cell stands in for the surface, so the results are approximate.
loss_per_cm = 3e4
c_loss = drive_in(thin, constant_D, loss_per_cm * NM)
lost = 1 - c_loss.sum() / thin.sum()
xj_loss_nm = crossing_nm(c_loss)
assert 0 < lost < 1 and xj_loss_nm < xj_numeric_nm

# A furnace 10 K too hot.
k_eV = constants.k / constants.e
hot_factor = np.exp(Ea / k_eV * (1 / T_furnace - 1 / (T_furnace + 10)))
xj_hot = depth_root(area=Dt * hot_factor)

# Depletion approximation at zero bias: sharp edges, zero field outside.
# On the graded diffused side the holes really thin out gradually.
T_room, ni_room, eps_r = 300.0, 1e10, 11.7
eps = eps_r * constants.epsilon_0 / 100  # F/cm


def right_edge(left):
    def charge(right):
        dopant = dose * (erfc(left / width) - erfc(right / width))
        return dopant - background * (right - left)
    return brentq(charge, xj, xj + 0.01, xtol=1e-14)


def built_in(left, right):
    product = (profile(left) - background) * (background - profile(right))
    return k_eV * T_room * np.log(product / ni_room**2)


def voltage(left, right):
    dopant_moment = 2 * Dt * (profile(left) - profile(right))
    donor_moment = background * (right**2 - left**2) / 2
    return constants.e / eps * (donor_moment - dopant_moment)


def mismatch(inset):
    left = xj - inset
    right = right_edge(left)
    return voltage(left, right) - built_in(left, right)


inset = brentq(mismatch, 10 * NM, 300 * NM, xtol=1e-14)
left = xj - inset
right = right_edge(left)
V_bi = built_in(left, right)
grid = np.linspace(left, right, 40001)
rho = constants.e * (background - profile(grid))
E_field = cumulative_trapezoid(rho, grid, initial=0) / eps
V_direct = -np.trapezoid(E_field, grid) if hasattr(np, "trapezoid") \
    else -np.trapz(E_field, grid)
assert abs(E_field[-1]) < 1e-4 * np.max(np.abs(E_field))
assert abs(V_direct / V_bi - 1) < 1e-3


def percent(new, old):
    return 100 * (new / old - 1)


print(f"Dose Q: {dose:.1e} cm^-2")
print(f"Dt: {Dt:.1e} cm^2")
print(f"Background CB: {background:.1e} cm^-3")
print(f"sqrt(pi*Dt): {np.sqrt(np.pi * Dt):.4e} cm")
print(f"Surface concentration: {surface:.4e} cm^-3")
print(f"Ratio Cs/CB: {surface / background:.1f}")
print(f"Logarithm L: {L:.4f}")
print(f"Diffusion length 2*sqrt(Dt): {width / NM:.1f} nm")
print(f"Square root of L: {np.sqrt(L):.4f}")
print(f"Junction depth, formula: {xj / NM:.2f} nm")
print(f"Junction depth, formula: {xj * 1e4:.4f} um")
print(f"Junction depth, finite volume: {xj_numeric_nm:.2f} nm")
print(f"Slope at junction: {slope:.3e} cm^-4")
print(f"Dose fraction beyond junction: {beyond:.3e}")
print(f"dln(xj)/dln(Q): {sens_Q:.4f}")
print(f"dln(xj)/dln(CB): {sens_CB:.4f}")
print(f"dln(xj)/dln(Dt): {sens_Dt:.4f}")
print(f"Depth with full-line prefactor: {xj_wrong / NM:.1f} nm")
print(f"Error of that depth: {percent(xj_wrong, xj):.2f} %")
print("Neglected effects, rough boron-in-silicon values")
print(f"Furnace temperature: {T_furnace:.0f} K")
print(f"Rough intrinsic diffusivity: {D_rough:.1e} cm^2/s")
print(f"Drive-in time for this Dt: {Dt / D_rough:.0f} s")
print(f"Source layer thickness: {layer_nm:.0f} nm")
print(f"Source layer concentration: {dose / layer:.1e} cm^-3")
print(f"Depth with source layer: {xj_layer / NM:.1f} nm")
print(f"Change by source layer: {percent(xj_layer, xj):.2f} %")
print(f"Rough n_i at furnace: {ni_furnace:.1e} cm^-3")
print(f"Effective D/D_i at ideal Cs: {D_ratio_surface:.2f}")
print(f"Depth, layer and extrinsic D: {xj_ext_nm:.1f} nm")
print("Change by extrinsic D alone: "
      f"{percent(xj_ext_nm, xj_layer_numeric_nm):.1f} %")
print(f"Surface loss parameter k/D: {loss_per_cm:.1e} cm^-1")
print(f"Dose lost, approximate mesh value: {100 * lost:.1f} %")
print(f"Depth with surface loss: {xj_loss_nm:.1f} nm")
print(f"Change by loss: {percent(xj_loss_nm, xj_numeric_nm):.2f} %")
print(f"Rough activation energy: {Ea:.1f} eV")
print(f"Dt factor for +10 K: {hot_factor:.3f}")
print(f"Depth for +10 K: {xj_hot / NM:.1f} nm")
print(f"Change for +10 K: {percent(xj_hot, xj):.1f} %")
print(f"Device temperature: {T_room:.0f} K")
print(f"Rough n_i at device temperature: {ni_room:.1e} cm^-3")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Built-in voltage: {V_bi:.3f} V")
print(f"Depletion on diffused side, sharp-edge estimate: {inset / NM:.0f} nm")
print(f"Depletion on background side: {(right - xj) / NM:.0f} nm")
print(f"Diffused-side edge in depletion approximation: {left / NM:.0f} nm")
print("verified")
```

Output:

```
Dose Q: 1.0e+14 cm^-2
Dt: 1.0e-10 cm^2
Background CB: 1.0e+15 cm^-3
sqrt(pi*Dt): 1.7725e-05 cm
Surface concentration: 5.6419e+18 cm^-3
Ratio Cs/CB: 5641.9
Logarithm L: 8.6380
Diffusion length 2*sqrt(Dt): 200.0 nm
Square root of L: 2.9390
Junction depth, formula: 587.81 nm
Junction depth, formula: 0.5878 um
Junction depth, finite volume: 587.92 nm
Slope at junction: -2.939e+20 cm^-4
Dose fraction beyond junction: 3.233e-05
dln(xj)/dln(Q): 0.0579
dln(xj)/dln(CB): -0.0579
dln(xj)/dln(Dt): 0.4711
Depth with full-line prefactor: 563.7 nm
Error of that depth: -4.10 %
Neglected effects, rough boron-in-silicon values
Furnace temperature: 1373 K
Rough intrinsic diffusivity: 1.5e-13 cm^2/s
Drive-in time for this Dt: 667 s
Source layer thickness: 50 nm
Source layer concentration: 2.0e+19 cm^-3
Depth with source layer: 598.7 nm
Change by source layer: 1.85 %
Rough n_i at furnace: 1.0e+19 cm^-3
Effective D/D_i at ideal Cs: 1.68
Depth, layer and extrinsic D: 627.1 nm
Change by extrinsic D alone: 4.7 %
Surface loss parameter k/D: 3.0e+04 cm^-1
Dose lost, approximate mesh value: 26.3 %
Depth with surface loss: 584.8 nm
Change by loss: -0.52 %
Rough activation energy: 3.5 eV
Dt factor for +10 K: 1.238
Depth for +10 K: 650.1 nm
Change for +10 K: 10.6 %
Device temperature: 300 K
Rough n_i at device temperature: 1.0e+10 cm^-3
Relative permittivity: 11.7
Built-in voltage: 0.677 V
Depletion on diffused side, sharp-edge estimate: 121 nm
Depletion on background side: 852 nm
Diffused-side edge in depletion approximation: 466 nm
verified
```
